# Relativistic contraction of the hafnium 1s orbital: a program that tests the result

```python
"""Relativistic contraction of the hafnium 1s orbital.

Result under test: for one electron and a point nucleus of charge Z,
with beta = Z*alpha and s = sqrt(1-beta**2), the 1s radial density peaks
at s/Z bohr (1/Z without relativity), 1/<1/r> = s/Z, and
<r> = (2*s+1)/(2*Z). The peak contracts by 1-s, the mean by 2*(1-s)/3.
The program also computes how relativity moves the outer levels of Hf.

Atomic units inside; r is the radius, c the speed of light, kappa the
Dirac angular quantum number, G and F the large and small radial parts.
Radial Gaussians with kinetically balanced small parts form the basis.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto, dft

c = 1.0 / const.fine_structure
EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
ANG = BOHR * 1e10
x = np.linspace(np.log(1e-8), np.log(60.0), 1500)
r = np.exp(x)
weight = r * (x[1] - x[0])
exponents = 0.015 * 1.9 ** np.arange(36)


def make_basis(kappa):
    l = kappa if kappa > 0 else -kappa - 1
    a = exponents[:, None]
    gauss = np.exp(-a * r**2)
    G = r**(l + 1) * gauss
    F = ((l + 1 + kappa) * r**l - 2 * a * r**(l + 2)) * gauss
    norm = np.sqrt((G**2) @ weight)[:, None]
    G, F = G / norm, F / norm
    return G, F, (G * weight) @ G.T, (F * weight) @ F.T


basis = {k: make_basis(k) for k in (-1, 1, -2, 2, -3, 3, -4)}


def solve(kappa, V, count, relativistic):
    """Lowest bound energies and normalized radial densities."""
    G, F, S, K = basis[kappa]
    VG = (G * (weight * V)) @ G.T
    if not relativistic:
        e, C = eigh(K / 2 + VG, S)
        return e[:count], (C[:, :count].T @ G)**2
    n = len(exponents)
    VF = (F * (weight * V)) @ F.T
    H = np.block([[VG, K / 2], [K / 2, VF / (4 * c**2) - K / 2]])
    zero = np.zeros_like(S)
    M = np.block([[S, zero], [zero, K / (4 * c**2)]])
    e, C = eigh(H, M)
    C = C[:, n:n + count]          # skip the negative-energy branch
    density = (C[:n].T @ G)**2 + (C[n:].T @ F)**2 / (4 * c**2)
    return e[n:n + count], density


def mean(density, function):
    return float(np.sum(density * function * weight))


def peak(density):
    i = int(np.argmax(density))
    low, mid, high = density[i - 1:i + 2]
    shift = 0.5 * (low - high) / (low - 2 * mid + high)
    return float(np.exp(x[i] + shift * (x[1] - x[0])))


def electron_potential(density):
    """Hartree plus LDA potential of a spherical electron cloud."""
    inside = CubicSpline(x, density * r).antiderivative()(x)
    outside = CubicSpline(x, density).antiderivative()(x)
    hartree = inside / r + outside[-1] - outside
    n = density / (4 * np.pi * r**2)
    vxc = dft.libxc.eval_xc("lda,vwn", n, spin=0)[1][0]
    return hartree + np.ravel(vxc)


def atom(Z, occupations, relativistic):
    """Self-consistent spherical atom: levels and total potential."""
    scaled = r * Z**(1 / 3) / 0.8853
    screen = (Z - 1) * (1 - 1 / (1 + 0.536 * scaled)**2) / r
    for _ in range(200):
        V = -Z / r + screen
        levels, density = {}, np.zeros_like(r)
        for kappa, occ in occupations.items():
            levels[kappa] = solve(kappa, V, len(occ), relativistic)
            density += np.array(occ) @ levels[kappa][1]
        new = electron_potential(density)
        error = mean(density, np.abs(new - screen))
        if error < 3e-4:           # hartree, summed over all electrons
            break
        screen = screen + 0.25 * (new - screen)
    assert error < 3e-4, "atom did not converge"
    assert abs(mean(density, 1.0) - sum(map(sum, occupations.values()))) < 1e-5
    return levels, V


def shell(levels, n, l):
    """Energy and mean radius, averaged over the two j values."""
    kappas = [-1] if l == 0 else [l, -l - 1]
    g = np.array([2 * abs(k) for k in kappas], float)
    i = n - l - 1
    e = np.array([levels[k][0][i] for k in kappas])
    rad = np.array([mean(levels[k][1][i], r) for k in kappas])
    return float(g @ e / g.sum()), float(g @ rad / g.sum())


# One-electron formulas against diagonalization, for O, Zr and Hf.
hydrogenic = {}
for Z in (8, 40, 72):
    beta = Z / c
    s = np.sqrt(1 - beta**2)
    e0, d0 = solve(-1, -Z / r, 1, False)
    e1, d1 = solve(-1, -Z / r, 1, True)
    d0, d1 = d0[0], d1[0]
    speed = np.sqrt(2 * (e0[0] - mean(d0, -Z / r)))
    assert abs(speed / Z - 1) < 1e-3
    assert abs(e0[0] / (-Z**2 / 2) - 1) < 1e-4
    assert abs(e1[0] / (c**2 * (s - 1)) - 1) < 5e-4
    assert abs(mean(d0, r) * Z / 1.5 - 1) < 1e-3
    assert abs(mean(d1, r) * 2 * Z / (2 * s + 1) - 1) < 1e-3
    assert abs(peak(d0) * Z - 1) < 3e-3
    assert abs(peak(d1) * Z / s - 1) < 3e-3
    assert abs(1 / mean(d1, 1 / r) * Z / s - 1) < 3e-3
    # Size estimate: minimize kinetic plus potential energy at p = 1/r.
    found = minimize_scalar(
        lambda u: np.sqrt(c**4 + (c * Z / u)**2) - c**2 - Z**2 / u,
        bounds=(0.2, 2.0), method="bounded", options={"xatol": 1e-9})
    assert abs(found.x - s) < 1e-5
    assert abs(found.fun / (c**2 * (s - 1)) - 1) < 1e-7
    hydrogenic[Z] = (speed / c, e0[0], e1[0], peak(d0), peak(d1),
                     mean(d0, r), mean(d1, r), 1 / mean(d1, 1 / r))

# Finite nucleus: uniform sphere, rough rule 1.2 fm * A**(1/3), A = 178.
Z = 72
nuclear_radius = 1.2e-15 * 178**(1 / 3) / BOHR
V_sphere = np.where(r < nuclear_radius,
                    -Z * (3 - (r / nuclear_radius)**2)
                    / (2 * nuclear_radius), -Z / r)
_, d_sphere = solve(-1, V_sphere, 1, True)
nucleus_change = mean(d_sphere[0], r) / hydrogenic[72][6] - 1
assert abs(nucleus_change) < 0.005

# Atomic solver against a separate molecular-code calculation for Be.
mol = gto.M(atom="Be 0 0 0", verbose=0,
            basis={"Be": gto.expand_etbs([(0, 20, 0.03, 2.0)])})
mf = dft.RKS(mol)
mf.xc = "lda,vwn"
mf.kernel()
assert mf.converged
be_levels, _ = atom(4, {-1: [2, 2]}, False)
be_error = float(np.max(np.abs(be_levels[-1][0] - mf.mo_energy[:2])))
assert be_error < 5e-4

# Hafnium: neutral 4f14 5d2 6s2 and the bare 4+ ion.
neutral = {-1: [2] * 6, 1: [2] * 4, -2: [4] * 4,
           2: [4, 4, 0.8], -3: [6, 6, 1.2], 3: [6], -4: [8]}
ion = {k: list(v) for k, v in neutral.items()}
ion[-1][5] = 0
ion[2][2] = 0
ion[-3][2] = 0
nr, V_nr = atom(Z, neutral, False)
rel, _ = atom(Z, neutral, True)
ion_nr, _ = atom(Z, ion, False)
ion_rel, _ = atom(Z, ion, True)
direct = {k: solve(k, V_nr, len(v), True) for k, v in neutral.items()}

beta = Z / c
s = np.sqrt(1 - beta**2)
core_nr, core_rel = nr[-1][1][0], rel[-1][1][0]
atom_peak = 1 - peak(core_rel) / peak(core_nr)
atom_mean = 1 - mean(core_rel, r) / mean(core_nr, r)
assert abs(atom_peak - (1 - s)) < 0.01
assert abs(atom_mean - 2 * (1 - s) / 3) < 0.01

outer = {"5s": (5, 0), "5p": (5, 1), "5d": (5, 2), "6s": (6, 0)}
table = {}
for name, (n, l) in outer.items():
    a, b, d = shell(nr, n, l), shell(rel, n, l), shell(direct, n, l)
    table[name] = (a[0], b[0], d[0] - a[0], b[0] - d[0], a[1], b[1])
assert table["6s"][1] < table["6s"][0] and table["6s"][5] < table["6s"][4]
assert table["5d"][1] > table["5d"][0] and table["5d"][5] > table["5d"][4]
assert table["6s"][2] < 0 and table["5d"][3] > 0


def ds_gap(levels):
    return shell(levels, 5, 2)[0] - shell(levels, 6, 0)[0]


gap_neutral = ds_gap(rel) - ds_gap(nr)
gap_ion = ds_gap(ion_rel) - ds_gap(ion_nr)
assert gap_neutral > 0 and gap_ion > 0
thermal = const.k * 358.15 / const.e
assert gap_neutral * EV > thermal

h = hydrogenic[72]
print(f"Hf: Z = {Z}, 1/alpha = {c:.3f}")
print(f"Hf 1s nonrelativistic rms speed / light speed, diagonalized: {h[0]:.4f}")
print(f"Hf s = sqrt(1-beta^2): {s:.4f}; Lorentz factor: {1/s:.4f}")
print(f"peak contraction from rounded speed 0.53: "
      f"{100*(1-np.sqrt(1-0.53**2)):.1f} %")
print(f"peak contraction, formula 1-s: {100*(1-s):.2f} %")
print(f"small-beta estimate beta^2/2: {50*beta**2:.2f} %")
print(f"mean-radius contraction, formula: {200*(1-s)/3:.2f} %")
print("Hydrogenic Hf 1s by diagonalization:")
print(f" energy nonrel, Dirac: {h[1]*EV:.0f}, {h[2]*EV:.0f} eV")
print(f" peak radius nonrel, Dirac: {h[3]*ANG:.5f}, {h[4]*ANG:.5f} angstrom")
print(f" mean radius nonrel, Dirac: {h[5]*ANG:.5f}, {h[6]*ANG:.5f} angstrom")
print(f" harmonic mean radius, Dirac: {h[7]*ANG:.5f} angstrom")
print(f" peak radius nonrel, Dirac: {h[3]:.5f}, {h[4]:.5f} bohr")
for z, name in ((8, "O"), (40, "Zr"), (72, "Hf")):
    q = hydrogenic[z]
    print(f"{name}: beta {z/c:.4f}; diagonalized peak, mean contraction "
          f"{100*(1-q[4]/q[3]):.2f}, {100*(1-q[6]/q[5]):.2f} %")
print(f"nuclear sphere radius (rough rule): {nuclear_radius*BOHR*1e15:.1f} fm")
print(f"its change of the Dirac 1s mean radius in this basis: {100*nucleus_change:.3f} %")
print(f"Be level check, largest difference: {be_error*EV:.5f} eV")
print("Neutral Hf atom, LDA with VWN correlation:")
print(f" 1s peak contraction: {100*atom_peak:.2f} %")
print(f" 1s mean-radius contraction: {100*atom_mean:.2f} %")
for name, v in table.items():
    print(f" {name} energy nonrel, Dirac: {v[0]*EV:.2f}, {v[1]*EV:.2f} eV; "
          f"shift {(v[1]-v[0])*EV:+.2f} eV")
    print(f" {name} direct, indirect shift: {v[2]*EV:+.2f}, {v[3]*EV:+.2f} eV")
    print(f" {name} mean radius nonrel, Dirac: {v[4]*ANG:.3f}, "
          f"{v[5]*ANG:.3f} angstrom; change {100*(v[5]/v[4]-1):+.1f} %")
split_d = rel[-3][0][2] - rel[2][0][2]
split_p = rel[-2][0][3] - rel[1][0][3]
print(f" spin-orbit splitting of 5d: {split_d*EV:.2f} eV")
print(f" spin-orbit splitting of 5p: {split_p*EV:.2f} eV")
print(f"5d minus 6s, neutral nonrel, Dirac: {ds_gap(nr)*EV:.2f}, "
      f"{ds_gap(rel)*EV:.2f} eV; change {gap_neutral*EV:+.2f} eV")
print(f"5d minus 6s, Hf4+ nonrel, Dirac: {ds_gap(ion_nr)*EV:.2f}, "
      f"{ds_gap(ion_rel)*EV:.2f} eV; change {gap_ion*EV:+.2f} eV")
print(f"thermal energy at 85 C (358.15 K): {thermal:.4f} eV")
print("done: every assertion held")
```

Running it gives:

```
Hf: Z = 72, 1/alpha = 137.036
Hf 1s nonrelativistic rms speed / light speed, diagonalized: 0.5254
Hf s = sqrt(1-beta^2): 0.8508; Lorentz factor: 1.1753
peak contraction from rounded speed 0.53: 15.2 %
peak contraction, formula 1-s: 14.92 %
small-beta estimate beta^2/2: 13.80 %
mean-radius contraction, formula: 9.94 %
Hydrogenic Hf 1s by diagonalization:
 energy nonrel, Dirac: -70532, -76215 eV
 peak radius nonrel, Dirac: 0.00735, 0.00625 angstrom
 mean radius nonrel, Dirac: 0.01102, 0.00993 angstrom
 harmonic mean radius, Dirac: 0.00625 angstrom
 peak radius nonrel, Dirac: 0.01389, 0.01182 bohr
O: beta 0.0584; diagonalized peak, mean contraction 0.17, 0.11 %
Zr: beta 0.2919; diagonalized peak, mean contraction 4.35, 2.90 %
Hf: beta 0.5254; diagonalized peak, mean contraction 14.90, 9.94 %
nuclear sphere radius (rough rule): 6.8 fm
its change of the Dirac 1s mean radius in this basis: 0.033 %
Be level check, largest difference: 0.00221 eV
Neutral Hf atom, LDA with VWN correlation:
 1s peak contraction: 14.75 %
 1s mean-radius contraction: 9.78 %
 5s energy nonrel, Dirac: -55.78, -67.02 eV; shift -11.25 eV
 5s direct, indirect shift: -16.34, +5.09 eV
 5s mean radius nonrel, Dirac: 0.657, 0.601 angstrom; change -8.5 %
 5p energy nonrel, Dirac: -33.92, -36.12 eV; shift -2.20 eV
 5p direct, indirect shift: -6.33, +4.12 eV
 5p mean radius nonrel, Dirac: 0.737, 0.710 angstrom; change -3.7 %
 5d energy nonrel, Dirac: -3.91, -2.88 eV; shift +1.03 eV
 5d direct, indirect shift: -0.63, +1.66 eV
 5d mean radius nonrel, Dirac: 1.235, 1.320 angstrom; change +6.9 %
 6s energy nonrel, Dirac: -4.53, -5.26 eV; shift -0.73 eV
 6s direct, indirect shift: -1.50, +0.77 eV
 6s mean radius nonrel, Dirac: 1.983, 1.813 angstrom; change -8.6 %
 spin-orbit splitting of 5d: 0.46 eV
 spin-orbit splitting of 5p: 7.84 eV
5d minus 6s, neutral nonrel, Dirac: 0.62, 2.38 eV; change +1.76 eV
5d minus 6s, Hf4+ nonrel, Dirac: -7.30, -3.91 eV; change +3.39 eV
thermal energy at 85 C (358.15 K): 0.0309 eV
done: every assertion held
```
